\section*{Where the susceptibility of an antiferromagnetic dangling-bond pair peaks}

\section{Problem}

A silicon atom at a Si/SiO$_2$ interface that lacks one bonding partner keeps an unpaired electron in a dangling bond. Two such neutral dangling bonds, close enough for their orbitals to overlap, form a pair of spins $1/2$ described by
\begin{equation}
H = J\,\mathbf S_1\cdot\mathbf S_2 + g\mu_B B\,(S_{1z}+S_{2z}), \qquad J>0 .
\label{eq:H}
\end{equation}
The spin operators are dimensionless, $z$ is the field direction, and both spins have the same isotropic $g$. With this sign and prefactor, $J$ is the singlet-triplet gap. The weak-field susceptibility per pair, defined here as $\chi=\partial m/\partial B$ at $B=0$ with $m$ the thermal magnetic moment, is the Bleaney-Bowers expression
\begin{equation}
\chi(T)=\frac{g^2\mu_B^2}{kT}\,\frac{2}{3+e^{J/kT}} .
\label{eq:BB}
\end{equation}

(a) Estimate the temperature of the maximum of $\chi$ by scaling. (b) Derive Eq.~(\ref{eq:BB}) and show numerically that its maximum lies at $kT=0.624\,J$. (c) Find how many isolated spins the sample may contain before the maximum disappears. (d) Apply the results to pairs with $J=5$~meV at a Si/SiO$_2$ interface.

\section{First estimate by scaling}

The gap $J$ is the only energy besides $kT$ in the weak-field problem, so the maximum must lie at $kT=cJ$ with a pure number $c$. The two limiting laws give an estimate of $c$.

For $kT\gg J$ the coupling is ineffective. Each free spin $1/2$ contributes $g^2\mu_B^2/4kT$, and the pair gives
\begin{equation}
\chi_{\rm high}=\frac{g^2\mu_B^2}{2kT},
\end{equation}
which falls as the temperature rises.

For $kT\ll J$ nearly every pair is in its nonmagnetic singlet. The probability of finding the triplet is about $3e^{-J/kT}$, and a spin $1$ has the Curie susceptibility $g^2\mu_B^2 S(S+1)/3kT=2g^2\mu_B^2/3kT$. The product is
\begin{equation}
\chi_{\rm low}=\frac{2g^2\mu_B^2}{kT}\,e^{-J/kT},
\end{equation}
which rises with temperature in this regime.

The maximum should lie near the crossing of the two laws. Setting $\chi_{\rm low}=\chi_{\rm high}$ gives $e^{-J/kT}=1/4$, so
\begin{equation}
kT_{\rm est}=\frac{J}{\ln 4}\approx 0.72\,J .
\label{eq:est}
\end{equation}

\section{Exact solution}

\subsection{Levels and susceptibility}

Squaring the total spin $\mathbf S=\mathbf S_1+\mathbf S_2$ gives
\begin{equation}
\mathbf S_1\cdot\mathbf S_2=\tfrac12\left[S(S+1)-\tfrac34-\tfrac34\right].
\end{equation}
This is $-3/4$ for the singlet and $+1/4$ for the triplet. The energies are therefore $-3J/4$ once and $J/4+g\mu_BB\,M$ with $M=-1,0,1$, and the gap at zero field is $J$. With $b=g\mu_BB/kT$ and $x=J/kT$ the partition function is
\begin{equation}
Z=e^{3x/4}+e^{-x/4}\left(1+2\cosh b\right).
\end{equation}
For a weak field $2\cosh b= 2+b^2+O(b^4)$. Taking out the factor $e^{-x/4}$,
\begin{equation}
Z= e^{-x/4}\left(e^{x}+3+b^2\right)+O(b^4),
\end{equation}
and the logarithm, expanded to the same order, is
\begin{equation}
\ln Z=\ln\!\left[e^{-x/4}(3+e^x)\right]+\frac{b^2}{3+e^x}+O(b^4).
\end{equation}
The moment is $m=kT\,\partial\ln Z/\partial B$. Since $\partial b^2/\partial B=2g^2\mu_B^2B/(kT)^2$,
\begin{equation}
m=\frac{2g^2\mu_B^2}{kT\,(3+e^{x})}\,B+O(B^3),
\end{equation}
and the coefficient of $B$ is Eq.~(\ref{eq:BB}).

\subsection{Condition for the maximum}

Writing $1/kT=x/J$ separates the scale from the shape:
\begin{equation}
\chi=\frac{g^2\mu_B^2}{J}\,F(x),\qquad F(x)=\frac{2x}{3+e^x}.
\end{equation}
At fixed $J$, $x$ is a monotonic function of $T$, so a maximum in $x$ is a maximum in $T$. The quotient rule gives
\begin{equation}
F'(x)=\frac{2\left(3+e^x-x\,e^x\right)}{(3+e^x)^2},
\label{eq:slope}
\end{equation}
and $F'=0$ requires
\begin{equation}
f(x)\equiv(x-1)e^x-3=0 .
\label{eq:root}
\end{equation}
The derivative $f'(x)=x\,e^x$ is positive for $x>0$, while $f(0)=-4$ and $f\to\infty$ for large $x$. There is thus one positive root $x_0$. Because $F'$ has the sign of $-f$, $F$ rises before $x_0$ and falls after it: the stationary point is the single maximum.

\subsection{Numerical solution}

Newton's method replaces $x$ by $x-f(x)/f'(x)$. From $x=1.5$, where $e^{x}=4.482$, the first step is
\begin{equation}
x=1.5-\frac{0.5\times4.482-3}{1.5\times4.482}=1.5+\frac{0.759}{6.723}=1.6129 .
\end{equation}
The next iterates are $1.603617$, $1.603546$ and $1.603546$. Hence
\begin{equation}
x_0=1.603546,\qquad \frac{kT_{\max}}{J}=\frac1{x_0}=0.6236 .
\end{equation}

A change of sign secures the three digits asked for. At $kT/J=0.6235$ one finds $f=+0.0024$, and at $kT/J=0.6245$ one finds $f=-0.0180$. Since $f$ is continuous, the root lies between these two values, and every number between them rounds to $0.624$.

The root also has a closed form. Dividing $(x-1)e^x=3$ by $e$ gives $(x-1)e^{x-1}=3/e$. The Lambert function $W$ is defined by $We^W=y$, so $x_0=1+W(3/e)$.

The same maximum can be found without Eq.~(\ref{eq:BB}). The $4\times4$ matrix of $H$ was diagonalized numerically at $g\mu_BB=10^{-3}J$, and the thermal moment was divided by the field. This gives, in units of $g^2\mu_B^2/J$,
\begin{center}
\begin{tabular}{lcccccc}
$kT/J$ & 0.3 & 0.5 & 0.6 & 0.7 & 1.0 & 2.0\\
$\chi$ & 0.2148 & 0.3850 & 0.4019 & 0.3983 & 0.3498 & 0.2151
\end{tabular}
\end{center}
A numerical search for the highest point of this curve returns $kT/J=0.6236$.

If the coupling is written $-2J'\,\mathbf S_1\cdot\mathbf S_2$ with $J'<0$, the gap is $2|J'|$ and the maximum is at $kT=1.247\,|J'|$.

\subsection{The state of the pair at the maximum}

Equation~(\ref{eq:root}) is equivalent to $3+e^{x_0}=x_0e^{x_0}$. Inserting this in $F$ gives the height
\begin{equation}
F(x_0)=\frac{2x_0}{x_0e^{x_0}}=2e^{-x_0}=0.4024 .
\end{equation}
The singlet population is
\begin{equation}
p_S=\frac{e^{x_0}}{3+e^{x_0}}=\frac1{x_0}=0.624 ,
\end{equation}
the same number as $kT_{\max}/J$. The remaining $0.376$ is in the triplet. Compared with two free spins at the same temperature, for which $F$ is replaced by $x/2$, the response is $4/(3+e^{x_0})=0.50$: at its maximum the pair responds half as strongly as two uncoupled spins.

The maximum is flat. Differentiating Eq.~(\ref{eq:slope}) where its numerator vanishes leaves only the derivative of the numerator, $-2x_0e^{x_0}$, over $(x_0e^{x_0})^2$. So $F''(x_0)=-2e^{-x_0}/x_0=-F(x_0)/x_0$, and for a small relative displacement $\delta$ of $x$
\begin{equation}
\frac{F}{F(x_0)}\approx1-\frac{(x_0\delta)^2}{2x_0}=1-\frac{x_0}{2}\,\delta^2\approx 1-0.80\,\delta^2 .
\end{equation}
A loss of 1\% in signal corresponds to $|\delta|\approx0.11$. A measurement with 1\% noise thus locates the maximum by eye only to about a tenth of its temperature, and a fit of the whole curve makes better use of the data.

\subsection{Isolated spins in the same sample}

Let a share $\rho$ of all dangling-bond spins be isolated, with the same $g$. The response per two spins, in units of $g^2\mu_B^2/J$, is
\begin{equation}
G(x)=(1-\rho)F(x)+\rho\,\frac x2,\qquad G'(x)=(1-\rho)F'(x)+\frac{\rho}{2}.
\end{equation}
At $x=0$, $F'=1/2$ and $G'=1/2>0$. A local maximum therefore exists if $G'$ becomes negative somewhere. Numerical minimization of Eq.~(\ref{eq:slope}) gives the steepest fall $F'=-s$ with $s=0.1408$, at $x=2.845$. The condition $\rho/2<(1-\rho)s$ becomes $\rho(1+2s)<2s$, or
\begin{equation}
\rho<\rho_c=\frac{2s}{1+2s}=\frac{0.2816}{1.2816}\approx0.22 .
\end{equation}
Above this share the total susceptibility falls steadily with temperature.

Below it the maximum is displaced. $G'=0$ requires $F'<0$, hence $x>x_0$ and a lower temperature. For $\rho=0.10$ the condition is $F'=-0.10/(2\times0.90)=-0.0556$, and its numerical root between $x_0$ and $2.845$ gives $kT=0.540\,J$. Reading $J$ from this maximum with the factor $0.624$ would make it 13\% too small.

\subsection{Pairs at a Si/SiO$_2$ interface}

Take $J=5$~meV, $g=2.00$, a separation of $0.8$~nm and $10^{11}$ pairs per cm$^2$, all chosen as round values. With $k=0.08617$~meV/K,
\begin{equation}
T_{\max}=\frac{0.6236\times5\ \text{meV}}{0.08617\ \text{meV/K}}=36.2\ \text{K}.
\end{equation}
Inversely, $J=0.138$~meV for each kelvin of $T_{\max}$. The peak response is $0.4024\,g^2\mu_B^2/J=1.73\times10^{-25}$~J/T$^2$ per pair.

At 300~K, $x=0.193$ and the response is $4/(3+e^{x})=0.95$ of that of two free spins. The high-temperature expansion $3+e^x\approx4+x$ shows why: the reduction is about $x/4$, or 5\%. At room temperature such a pair is hardly distinguishable from isolated spins by its susceptibility.

\paragraph{The real interface.} An interface whose dangling bonds have not been passivated with hydrogen holds roughly $10^{12}$ of them per cm$^2$, most of them isolated. With that number of isolated spins,
\begin{equation}
\rho=\frac{10^{12}}{10^{12}+2\times10^{11}}=0.83,
\end{equation}
far above $\rho_c$, so in this model the raw curve has no maximum. One would survive only with fewer than $5.6\times10^{10}$ isolated spins per cm$^2$. The assumed pair density is itself generous: if $10^{12}$ centres per cm$^2$ were placed at random, each would have on average $10^{12}\times\pi(0.8\times10^{-7})^2\approx0.02$ neighbours within $0.8$~nm, which makes about $10^{10}$ pairs per cm$^2$. The Curie term of the isolated spins must therefore be subtracted. It can be read from $\chi T$ far below $J/k=58$~K, where the pairs are frozen into singlets. For the densities above and the same $J$ in every pair, a Curie term read at 8~K displaces the maximum by only about 0.1~K, but one read at 20~K still contains enough of the pair response to displace it by more than 9~K. Pairs with a much smaller $J$, if present, would not be fully frozen at 8~K and would be counted in part with the isolated spins. If $\ln J$ is spread evenly over a wide range, $\chi T$ of the pairs grows as $\ln T$, and subtracting the value read at $T_r$ leaves a curve proportional to $\ln(T/T_r)/T$, which peaks at $T=eT_r$ whatever the couplings are. For centres placed at random in the plane, with $J$ falling exponentially with distance (5~meV at $0.8$~nm, decay length $0.1$ to $0.25$~nm), a reading at 8~K gives such a maximum near 20~K. The conversion of $T_{\max}$ into $J$ therefore holds only when the pairs share nearly one value of $J$. The subtraction has to be accurate: a remainder of $2.2\times10^{10}$ spins per cm$^2$, about 2\% of the isolated ones, gives $\rho=0.10$ and already moves the maximum to $0.540\,J$, or 31~K.

For the numbers used below, the other neglected effects shift the maximum of the pairs by about 1~K at most, but the last of them, the response of the wafer, is far larger than the signal itself.
\begin{itemize}
\item \emph{Spread of $J$.} Exchange depends on orbital overlap and therefore on distance. Averaging $\chi$ numerically over a Gaussian distribution of $\ln J$ with standard deviation $0.3$ and median $5$~meV puts the maximum at 35.1~K, 3\% lower. The width $0.3$ is an assumed value, and the shift grows quickly with it: standard deviations of $0.5$, $0.7$ and $1.0$ put the maximum at 32, 27 and 18~K. Pairs at many different distances may well have such wider spreads, for which the bound of about 1~K does not hold.
\item \emph{Dipolar coupling, unequal $g$, finite field.} The dipolar energy $\mu_0g^2\mu_B^2/4\pi r^3$ is $0.42\ \mu$eV, and the Zeeman energy in a spectrometer field of 0.34~T is $39\ \mu$eV. Diagonalizing $H$ with both, and with $g$ values differing by $0.008$, for one oblique field direction, shifts the maximum of $m/B$ by about $-0.001$~K.
\item \emph{Charging.} If adding or removing an electron costs roughly 0.25~eV, its Boltzmann factor is about $10^{-35}$ at the maximum and $6\times10^{-5}$ at 300~K. This presumes a Fermi level that keeps the dangling bonds neutral; otherwise the spin pair itself is lost.
\item \emph{The wafer.} With a rough volume susceptibility of $-3\times10^{-6}$ (SI), 1~cm$^2$ of a 0.5~mm wafer responds with $-1.2\times10^{-7}$~J/T$^2$, against $1.7\times10^{-14}$~J/T$^2$ from the pairs. This does not move the maximum of the pairs, but it hides it from a measurement of the total moment. Spin resonance avoids this background, because the diamagnetism of the wafer produces no resonance line. Neutral donors in an n-type wafer do carry unpaired spins at low temperature; their response is not included here and would have to be separated from that of the pairs.
\end{itemize}

\section{Comparison of the estimate with the exact result}

The crossing of the limiting laws gave $kT=0.72\,J$, and the exact maximum is at $0.624\,J$. The estimate is 16\% too high relative to the exact value; for $J=5$~meV it predicts 42~K instead of 36~K.

The sign of the error follows from Eq.~(\ref{eq:root}). At the crossing $e^x=4$ and $x=\ln4=1.3863$, so $f=0.3863\times4-3=-1.45$. This is negative, so $F$ is still rising with $x$ there, and the maximum lies at larger $x$, that is, at lower temperature.

The estimate does worse for the height. In terms of $x$ the two laws are $F_{\rm high}=x/2$ and $F_{\rm low}=2xe^{-x}$. They replace the denominator $3+e^x$ by $4$ and by $e^x$. For $x>0$ both replacements are smaller than the true denominator, so both laws lie above $F$. At the crossing they give $\tfrac12\ln4=0.69$, while the true maximum is $0.40$. Neither law holds there: the first still counts the singlet as no more likely than each triplet state, and the second leaves the triplet out of the normalization. Scaling fixes the proportionality to $J$ and the order of magnitude of the factor; the value $0.624$ needs the full competition between one singlet and three triplet states.
